# Steady Heating of a Tunnel Junction and Its First Correction: a numerical check

```python
"""Steady heating of a tunnel junction cooled through two metal layers.

Result under test: rise = V^2 L / (2 k RA), above the outer layer faces.
V: barrier voltage; RA: resistance-area product at that voltage;
L, k: thickness and thermal conductivity of each of two equal layers.
Assumed: one-dimensional flow, fixed sink temperature, equal heat split.
Further tests and estimates size the effects that this model neglects.
All calculations are in SI units; printed values use engineering units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, solve_ivp
from scipy.linalg import eigvalsh_tridiagonal
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

# Model inputs
V = 0.5
RA = 5e-12
L = 50e-9
k = 20.0
T_sink = 300.0

# Rough typical inputs used only for the example and neglected effects
radius = 25e-9
barrier_thickness = 1e-9
k_barrier = 4.0
G_metal_oxide = 1e9
G_metal_metal = 4e9
k_oxide = 1.4
k_wiring = 200.0
pad_area = 1e-12
pad_oxide_thickness = 300e-9
heat_capacity = 3.5e6
release_depth = 2e-9
seebeck = 20e-6
tmr_at_bias = 0.5

# Derived formulas
power_density = V**2 / RA
J = V / RA
flux = power_density / 2
R_layer = L / k
rise = V**2 * L / (2 * k * RA)
area = np.pi * radius**2
current = V / (RA / area)
power = current * V
assert np.isclose(power / area, power_density, rtol=1e-12)


def chain_temperatures(links, sources):
    """Interior-node rises for thermal links between two cold ends."""
    g = 1 / np.asarray(links)
    matrix = np.diag(g[:-1] + g[1:])
    matrix -= np.diag(g[1:-1], 1) + np.diag(g[1:-1], -1)
    return np.linalg.solve(matrix, sources)


# Equal layers: solve the discretized heat equation
n = 200
dx = L / n
links = np.full(2 * n, dx / k)
source = np.zeros(2 * n - 1)
source[n - 1] = power_density
T = chain_temperatures(links, source)
assert np.isclose(T[n - 1], rise, rtol=1e-8)
assert np.isclose(T[0] / links[0], flux, rtol=1e-8)
assert np.isclose(T[-1] / links[-1], flux, rtol=1e-8)
assert 55 < T[n - 1] < 65

# Unequal layers: the second is twice as thick as the first
links_unequal = np.full(3 * n, dx / k)
source_unequal = np.zeros(3 * n - 1)
source_unequal[n - 1] = power_density
T_unequal = chain_temperatures(links_unequal, source_unequal)
R2 = 2 * R_layer
parallel_resistance = R_layer * R2 / (R_layer + R2)
assert np.isclose(T_unequal[n - 1], power_density * parallel_resistance,
                  rtol=1e-8)

# One side blocked: a very resistive second layer
links_blocked = links.copy()
links_blocked[n:] *= 1e6
one_sided = chain_temperatures(links_blocked, source)[n - 1]
assert np.isclose(one_sided, 2 * rise, rtol=1e-5)

# Unequal heat release on the two faces of a resistive barrier
R_barrier = barrier_thickness / k_barrier + 2 / G_metal_oxide
links_barrier = np.concatenate((np.full(n, dx / k), [R_barrier],
                                np.full(n, dx / k)))
for fraction in (0.5, 0.7, 1.0):
    source_barrier = np.zeros(2 * n)
    source_barrier[n - 1] = (1 - fraction) * power_density
    source_barrier[n] = fraction * power_density
    T_barrier = chain_temperatures(links_barrier, source_barrier)
    cold_face, hot_face = T_barrier[n - 1], T_barrier[n]
    difference = ((2 * fraction - 1) * power_density
                  / (1 / R_layer + 2 / R_barrier))
    assert np.isclose((cold_face + hot_face) / 2, rise, rtol=1e-8)
    assert np.isclose(hot_face - cold_face, difference, atol=1e-6)
hot_share = hot_face / R_layer / power_density

# Joule heat in the layers, resistivity from the Wiedemann-Franz law
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
resistivity = lorenz * T_sink / k
joule_rise = resistivity * J**2 * L**2 / (2 * k)
joule_source = np.full(2 * n - 1, resistivity * J**2 * dx)
T_joule = chain_temperatures(links, joule_source)
assert np.isclose(T_joule[n - 1], joule_rise, rtol=1e-7)
layer_voltage = resistivity * J * L

# Energy released over a finite depth on both sides of the barrier
position = dx * (np.arange(2 * n - 1) - (n - 1))
weights = np.exp(-np.abs(position) / release_depth)
weights /= weights.sum()
T_depth = chain_temperatures(links, power_density * weights)
depth_change = -rise * release_depth / L
# The tolerance covers the finite grid spacing of the source
assert abs(T_depth[n - 1] - rise - depth_change) < 0.05

# Conductivity proportional to absolute temperature
variable_k_rise = np.sqrt(T_sink**2 + 2 * T_sink * rise) - T_sink
profile = solve_ivp(lambda s, y: flux * L * T_sink / (k * y),
                    (0, 1), [T_sink], rtol=1e-9, atol=1e-9)
assert profile.success
assert abs(profile.y[0, -1] - T_sink - variable_k_rise) < 1e-5

# Slowest thermal relaxation of the complete two-layer stack
tau = 4 * L**2 * heat_capacity / (np.pi**2 * k)
main = np.full(2 * n - 1, 2.0)
off = np.full(2 * n - 2, -1.0)
lowest = eigvalsh_tridiagonal(main, off, select='i',
                              select_range=(0, 0))[0]
tau_numeric = heat_capacity * dx**2 / (k * lowest)
assert np.isclose(tau_numeric, tau, rtol=1e-4)


def pillar_rise(step, side_k, pillar_radius):
    """Mean barrier rise of a metal pillar in oxide between cold plates."""
    nr = round(200e-9 / step)
    nz = round(L / step)
    faces = step * np.arange(nr + 1)
    ring_area = np.pi * np.diff(faces**2)
    inside = (faces[:-1] + faces[1:]) / 2 < pillar_radius
    cond = np.where(inside, k, side_k)
    resist = step / 2 * (1 / cond[:-1] + 1 / cond[1:])
    g_radial = 2 * np.pi * faces[1:-1] * step / resist
    diagonal = np.zeros(nr)
    diagonal[:-1] += g_radial
    diagonal[1:] += g_radial
    radial = diags([-g_radial, diagonal, -g_radial], [-1, 0, 1])
    z_diagonal = np.full(nz, 2.0)
    z_diagonal[0], z_diagonal[-1] = 1.0, 3.0
    z_off = -np.ones(nz - 1)
    vertical = diags([z_off, z_diagonal, z_off], [-1, 0, 1])
    matrix = (kron(identity(nz), radial)
              + kron(vertical, diags(cond * ring_area / step))).tocsc()
    heat = np.zeros(nr * nz)
    heat[:nr] = flux * ring_area * inside
    bottom = spsolve(matrix, heat)[:nr] + flux * step / (2 * k)
    return np.average(bottom[inside], weights=ring_area[inside])


# Sideways loss, its one-dimensional limit and area independence
for test_radius in (radius, 2 * radius):
    limit = pillar_rise(2.5e-9, 1e-7, test_radius)
    assert np.isclose(limit, rise, rtol=1e-4)
coarse = pillar_rise(1.25e-9, k_oxide, radius)
pillar = pillar_rise(0.625e-9, k_oxide, radius)
assert abs(coarse - pillar) < 0.5
assert pillar < rise
wide_pillar = pillar_rise(1.25e-9, k_oxide, 4 * radius)
assert pillar < wide_pillar < rise

# Spreading from a uniformly heated disc into a wide metal sink
spreading_rise = 8 * flux * radius / (3 * np.pi * k_wiring)


def distance_to_edge(theta, rho):
    """Distance to the unit-disc edge, weighted for an area average."""
    root = np.sqrt(max(0.0, 1 - (rho * np.sin(theta))**2))
    return 2 * rho * (root - rho * np.cos(theta))


disc_integral = dblquad(distance_to_edge, 0, 1, 0, 2 * np.pi,
                        epsabs=1e-7, epsrel=1e-7)[0]
spreading_numeric = flux * radius * disc_integral / (2 * np.pi * k_wiring)
assert np.isclose(spreading_numeric, spreading_rise, rtol=1e-5)

# Other simple size estimates
pad_rise = power / 2 * pad_oxide_thickness / (k_oxide * pad_area)
interface_step = flux / G_metal_metal
peltier_ratio = seebeck * T_sink * J / power_density
antiparallel_rise = rise / (1 + tmr_at_bias)
field = V / barrier_thickness


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


print("MODEL INPUTS AND RESULT")
show("Barrier voltage", V, "V")
show("Resistance-area product", RA * 1e12, "ohm um2")
show("Thickness of each layer", L * 1e9, "nm")
show("Layer conductivity", k, "W/(m K)")
show("Sink temperature", T_sink, "K")
show("Power density", power_density, "W/m2")
show("Current density", J, "A/m2")
show("Current density, converted", J * 1e-10, "MA/cm2")
show("Heat flux per side", flux, "W/m2")
show("Thermal resistance per layer", R_layer, "m2 K/W")
show("Temperature rise, formula", rise, "K")
show("Temperature rise, heat-flow chain", T[n - 1], "K")
show("Barrier temperature", T_sink + rise, "K")
show("Rise with one side blocked", one_sided, "K")
show("Rise with second layer twice as thick", T_unequal[n - 1], "K")
print("EXAMPLE PILLAR AND ROUGH INPUTS")
show("Pillar diameter", 2 * radius * 1e9, "nm")
show("Junction current", current * 1e6, "uA")
show("Junction power", power * 1e6, "uW")
show("Barrier thickness", barrier_thickness * 1e9, "nm")
show("Barrier conductivity", k_barrier, "W/(m K)")
show("Metal-oxide interface conductance", G_metal_oxide, "W/(m2 K)")
show("Metal-metal interface conductance", G_metal_metal, "W/(m2 K)")
show("Surrounding oxide conductivity", k_oxide, "W/(m K)")
show("Wiring conductivity", k_wiring, "W/(m K)")
show("Pad area", pad_area * 1e12, "um2")
show("Oxide thickness under pad", pad_oxide_thickness * 1e9, "nm")
show("Heat capacity per volume", heat_capacity, "J/(m3 K)")
show("Energy release depth", release_depth * 1e9, "nm")
show("Seebeck coefficient, magnitude", seebeck * 1e6, "uV/K")
show("Magnetoresistance ratio at bias", tmr_at_bias * 100, "%")
print("NEGLECTED EFFECTS")
show("Barrier thermal resistance", R_barrier, "m2 K/W")
show("Hot face rise, all heat on one side", hot_face, "K")
show("Cold face rise, all heat on one side", cold_face, "K")
show("Heat share leaving by hot side", hot_share * 100, "%")
show("Rise with side loss, 50 nm pillar", pillar, "K", 3)
show("Rise with side loss, 200 nm pillar", wide_pillar, "K", 3)
show("Added rise from spreading in sink", spreading_rise, "K", 3)
show("Added rise from pad on oxide, upper estimate", pad_rise, "K", 3)
show("Layer resistivity", resistivity * 1e8, "uohm cm", 3)
show("Voltage across each layer", layer_voltage * 1e3, "mV", 3)
show("Added rise from Joule heat", joule_rise, "K", 3)
show("Change from release depth", depth_change, "K", 3)
show("Rise if conductivity grows as T", variable_k_rise, "K", 3)
show("Step at one metal-metal interface", interface_step, "K", 3)
show("Peltier heat over tunnel heat", peltier_ratio * 100, "%", 3)
show("Rise in antiparallel state", antiparallel_rise, "K", 3)
show("Thermal relaxation time", tau * 1e9, "ns", 3)
show("Barrier field", field * 1e-8, "MV/cm", 3)
print("PASS")
```

Running it gives:

```
MODEL INPUTS AND RESULT
Barrier voltage: 0.5 V
Resistance-area product: 5 ohm um2
Thickness of each layer: 50 nm
Layer conductivity: 20 W/(m K)
Sink temperature: 300 K
Power density: 5e+10 W/m2
Current density: 1e+11 A/m2
Current density, converted: 10 MA/cm2
Heat flux per side: 2.5e+10 W/m2
Thermal resistance per layer: 2.5e-09 m2 K/W
Temperature rise, formula: 62.5 K
Temperature rise, heat-flow chain: 62.5 K
Barrier temperature: 362.5 K
Rise with one side blocked: 125 K
Rise with second layer twice as thick: 83.33 K
EXAMPLE PILLAR AND ROUGH INPUTS
Pillar diameter: 50 nm
Junction current: 196.3 uA
Junction power: 98.17 uW
Barrier thickness: 1 nm
Barrier conductivity: 4 W/(m K)
Metal-oxide interface conductance: 1e+09 W/(m2 K)
Metal-metal interface conductance: 4e+09 W/(m2 K)
Surrounding oxide conductivity: 1.4 W/(m K)
Wiring conductivity: 200 W/(m K)
Pad area: 1 um2
Oxide thickness under pad: 300 nm
Heat capacity per volume: 3.5e+06 J/(m3 K)
Energy release depth: 2 nm
Seebeck coefficient, magnitude: 20 uV/K
Magnetoresistance ratio at bias: 50 %
NEGLECTED EFFECTS
Barrier thermal resistance: 2.25e-09 m2 K/W
Hot face rise, all heat on one side: 81.9 K
Cold face rise, all heat on one side: 43.1 K
Heat share leaving by hot side: 65.52 %
Rise with side loss, 50 nm pillar: 51.3 K
Rise with side loss, 200 nm pillar: 60 K
Added rise from spreading in sink: 2.65 K
Added rise from pad on oxide, upper estimate: 10.5 K
Layer resistivity: 36.6 uohm cm
Voltage across each layer: 1.83 mV
Added rise from Joule heat: 0.229 K
Change from release depth: -2.5 K
Rise if conductivity grows as T: 57.1 K
Step at one metal-metal interface: 6.25 K
Peltier heat over tunnel heat: 1.2 %
Rise in antiparallel state: 41.7 K
Thermal relaxation time: 0.177 ns
Barrier field: 5 MV/cm
PASS
```
